**Half compensation by protons in dilute acceptor-doped BaZrO$_3$**

In the ideal dilute model, protons compensate half the acceptor charge when $Kp=A/3$, where $A$ is the acceptor content per formula unit, $p$ the water pressure divided by 1 bar, and $K$ the hydration constant. The program asserts that the formula for the number of defect arrangements agrees with an enumeration of all states of nine oxygen sites that have a total defect charge of four. It asserts that an explicit partition sum reproduces the half point and, at four other pressures, the hydration curve, within tolerances set by site exclusion and finite size. A root search on that sum confirms the half-compensation temperature to within 1 K. The correction for binding to acceptors is compared with direct minimization of a free energy, and the correction for holes with a root search. For $A=0.02$ at 873 K and rough typical hydration parameters, the output gives a half-compensation pressure of 4.1 Torr. If the hydration constant used is that of unbound defects, binding changes this to about 1.8 or 16 Torr for the two pairs of binding energies tried. Typical hydration parameters are usually fitted to total water uptake, which already contains binding, and these factors must not be applied to such a constant. The ideal value is therefore not a prediction for a real sample.

## Numerical check

```python
"""Half compensation of acceptors by protons in dilute acceptor-doped BaZrO3.

Result under test: protons carry half the compensating charge when K*p = A/3.
A: acceptors per formula unit; p: water pressure / 1 bar;
K: constant of H2O + vacancy + oxygen ion -> 2 hydroxides, defects unbound;
h, v: protons and vacancies per formula unit; theta = h/A.
Binding energies are positive when a defect is attracted to an acceptor.
"""
from itertools import product
from math import exp, factorial, log, pi, sqrt

import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

KB = const.k / const.e                      # eV/K
TORR_PER_BAR = const.bar / const.torr


def hydration_constant(temperature, enthalpy, entropy):
    return exp(-(enthalpy - temperature * entropy) / (KB * temperature))


def dilute_share(kp, acceptor):
    kappa = 3 * kp / (2 * acceptor)
    return (-kappa + sqrt(kappa**2 + 4 * kappa)) / 2


def partition_share(kp, cells, acceptors):
    """Mean proton charge share from the explicit sum over absorbed water."""
    n = np.arange(acceptors // 2 + 1, dtype=float)
    vacancies = acceptors / 2 - n
    oxygens = 3 * cells - acceptors / 2 - n
    log_weight = (n * log(kp) - gammaln(2 * n + 1)
                  - gammaln(vacancies + 1) - gammaln(oxygens + 1))
    weight = np.exp(log_weight - log_weight.max())
    return 2 * np.sum(n * weight) / np.sum(weight) / acceptors


def binding_factor(acceptor, bind_h, bind_v, temperature):
    """Required K*p at half compensation, divided by A/3, with binding.

    Sites beside acceptors are also counted as ordinary sites, which makes
    the factors printed below for A = 0.02 too small by 2 to 4 percent.
    """
    bh = exp(bind_h / (KB * temperature))
    bv = exp(bind_v / (KB * temperature))

    def acceptor_balance(a):
        bound_h = acceptor / 2 * 2 * a * bh / (1 + 2 * a * bh)
        bound_v = acceptor / 4 * 2 * a * bv / (1 + 2 * a * bv)
        return a + bound_h + bound_v - acceptor

    a = brentq(acceptor_balance, 0, acceptor, xtol=1e-16)
    return (1 + 2 * a * bv) / (1 + 2 * a * bh)**2


def minimized_share_with_binding(kp, acceptor, bind_h, bind_v, temperature):
    """Proton share from direct minimization of the defect free energy."""
    eh = bind_h / (KB * temperature)
    ev = bind_v / (KB * temperature)

    def free_energy(x):
        water, pair_h, pair_v = acceptor * np.asarray(x)
        free_h = 2 * water - pair_h
        free_v = acceptor / 2 - water - pair_v
        free_a = acceptor - pair_h - pair_v
        if min(water, pair_h, pair_v, free_h, free_v, free_a) <= 0:
            return 1e6
        value = free_h * (log(free_h / 3) - 1) + free_v * (log(free_v / 3) - 1)
        value += free_a * log(free_a / acceptor)
        value += pair_h * (log(pair_h / acceptor) - log(6) - eh)
        value += pair_v * (log(pair_v / acceptor) - log(6) - ev)
        return (value - water * log(kp)) / acceptor

    best = minimize(free_energy, [0.2, 0.1, 0.1], method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-13,
                             "maxiter": 6000, "maxfev": 12000})
    return 2 * best.x[0]


# Example parameters: rough typical values for yttrium-doped BaZrO3.
A = 0.02
T = 873.0
ENTHALPY = -0.8
ENTROPY = -0.9e-3
WET_GAS_TORR = 20.0
HOLE_SHARE = 0.01
LATTICE = 4.2
PERMITTIVITY = 40.0
ENTHALPY_ERROR = 0.05
BINDINGS = [(0.3, 0.3), (0.3, 0.5)]
DOPINGS = [0.02, 0.002, 0.0002]

# Arrangement count against all states of nine oxygen sites with charge four.
counts = {}
for state in product((0, 1, 2), repeat=9):  # value is the defect charge
    if sum(state) == 4:
        water = state.count(1) // 2
        counts[water] = counts.get(water, 0) + 1
for water in range(3):
    formula = factorial(9) // (factorial(2 * water) * factorial(2 - water)
                               * factorial(7 - water))
    assert counts[water] == formula

# Half point and hydration curve against the explicit partition sum.
CELLS = 2_000_000
M = round(A * CELLS)
site_kp = (A / 3) / (1 - A / 4)
share_site = partition_share(site_kp, CELLS, M)
assert abs(share_site - 0.5) < 5e-5         # finite-size error of order 1/M
share_dilute = partition_share(A / 3, CELLS, M)
share_more_dilute = partition_share(A / 30, 10 * CELLS, M)
assert abs(share_dilute - 0.5) < 2e-3       # site exclusion of order A
assert abs(share_more_dilute - 0.5) < 2e-4
for ratio in (0.1, 0.5, 2.0, 10.0):
    kp = ratio * A / 3
    assert abs(partition_share(kp, CELLS, M) - dilute_share(kp, A)) < 2e-3

# Worked pressure and temperature.
K = hydration_constant(T, ENTHALPY, ENTROPY)
p_half = A / (3 * K)
p_half_torr = p_half * TORR_PER_BAR
p_wet = WET_GAS_TORR / TORR_PER_BAR
T_half = ENTHALPY / (ENTROPY - KB * log(A / (3 * p_wet)))


def share_offset(temperature):
    kp = hydration_constant(temperature, ENTHALPY, ENTROPY) * p_wet
    return partition_share(kp, CELLS, M) - 0.5


T_search = brentq(share_offset, 600, 1500)
assert abs(T_search - T_half) < 1.0         # site exclusion shifts T slightly

# Binding correction against free-energy minimization, and its dilute limit.
for bind_h, bind_v in BINDINGS:
    kp = A / 3 * binding_factor(A, bind_h, bind_v, T)
    share = minimized_share_with_binding(kp, A, bind_h, bind_v, T)
    assert abs(share - 0.5) < 1e-4
    assert abs(binding_factor(1e-8, bind_h, bind_v, T) - 1) < 1e-3

# Hole correction against a root search of mass action and neutrality.
hole_factor = 1 / (1 - 2 * HOLE_SHARE)
positive_ions = A * (1 - HOLE_SHARE)
h_root = brentq(lambda h: h**2 - 3 * (positive_ions - h) / 2
                * A / 3 * hole_factor, 0, positive_ions, xtol=1e-15)
assert abs(h_root / A - 0.5) < 1e-9

spacing = LATTICE * A**(-1 / 3)
coulomb = (const.e / (4 * pi * const.epsilon_0 * PERMITTIVITY)
           / (spacing * const.angstrom))

print("INPUTS (rough typical values)")
print(f"acceptor content A = {A:.3f} per formula unit")
print(f"temperature = {T:.0f} K; thermal energy = {KB*T:.4f} eV")
print(f"hydration enthalpy = {ENTHALPY:.2f} eV")
print(f"hydration entropy = {ENTROPY*1e3:.2f} meV/K")
print("HALF COMPENSATION, IDEAL DILUTE MODEL")
print(f"required K*p = A/3 = {A/3:.6f} (dimensionless)")
print(f"hydration constant K = {K:.4f} (dimensionless, 1 bar standard)")
print(f"water pressure = {p_half_torr:.3f} Torr = {p_half*1e3:.3f} mbar")
print(f"protons = {A/2:.4f}, vacancies = {A/4:.4f} per formula unit")
for ratio in (0.1, 1.0, 10.0):
    print(f"proton charge share at {ratio:.1f} x this pressure = "
          f"{dilute_share(ratio*A/3, A):.4f}")
print(f"half-compensation temperature at {WET_GAS_TORR:.0f} Torr = "
      f"{T_half:.1f} K")
print(f"same temperature from partition sum = {T_search:.1f} K")
print("PARTITION-SUM CHECKS")
print(f"share at K*p = A/3, A = {A:.3f}: {share_dilute:.6f}")
print(f"share at K*p = A/3, A = {A/10:.3f}: {share_more_dilute:.6f}")
print(f"share at site-corrected K*p, A = {A:.3f}: {share_site:.6f}")
print("NEGLECTED EFFECTS: factor on half-point pressure, K of unbound defects")
print(f"site exclusion: {1/(1-A/4):.5f}")
for bind_h, bind_v in BINDINGS:
    print(f"binding: proton {bind_h:.1f} eV, vacancy {bind_v:.1f} eV")
    for doping in DOPINGS:
        factor = binding_factor(doping, bind_h, bind_v, T)
        print(f"  A = {doping:.4f}: factor {factor:.3f}")
    pressure = p_half_torr * binding_factor(A, bind_h, bind_v, T)
    print(f"  pressure at A = {A:.3f}: {pressure:.2f} Torr")
print(f"holes carrying {HOLE_SHARE:.2f} of acceptor charge: {hole_factor:.4f}")
print(f"enthalpy less negative by {ENTHALPY_ERROR:.2f} eV: "
      f"{exp(ENTHALPY_ERROR/(KB*T)):.3f}")
print("LONG-RANGE COULOMB ENERGY")
print(f"rough lattice constant = {LATTICE:.1f} angstrom")
print(f"rough relative permittivity = {PERMITTIVITY:.0f}")
print(f"cube root of volume per acceptor = {spacing:.2f} angstrom")
print(f"unit-charge pair energy at that distance = {coulomb:.4f} eV")
print(f"pair energy / thermal energy = {coulomb/(KB*T):.3f}")
print("checks complete")
```

Running it gives:

```
INPUTS (rough typical values)
acceptor content A = 0.020 per formula unit
temperature = 873 K; thermal energy = 0.0752 eV
hydration enthalpy = -0.80 eV
hydration entropy = -0.90 meV/K
HALF COMPENSATION, IDEAL DILUTE MODEL
required K*p = A/3 = 0.006667 (dimensionless)
hydration constant K = 1.2094 (dimensionless, 1 bar standard)
water pressure = 4.135 Torr = 5.513 mbar
protons = 0.0100, vacancies = 0.0050 per formula unit
proton charge share at 0.1 x this pressure = 0.2000
proton charge share at 1.0 x this pressure = 0.5000
proton charge share at 10.0 x this pressure = 0.8541
half-compensation temperature at 20 Torr = 1024.9 K
same temperature from partition sum = 1024.4 K
PARTITION-SUM CHECKS
share at K*p = A/3, A = 0.020: 0.499168
share at K*p = A/3, A = 0.002: 0.499919
share at site-corrected K*p, A = 0.020: 0.500003
NEGLECTED EFFECTS: factor on half-point pressure, K of unbound defects
site exclusion: 1.00503
binding: proton 0.3 eV, vacancy 0.3 eV
  A = 0.0200: factor 0.443
  A = 0.0020: factor 0.840
  A = 0.0002: factor 0.979
  pressure at A = 0.020: 1.83 Torr
binding: proton 0.3 eV, vacancy 0.5 eV
  A = 0.0200: factor 3.792
  A = 0.0020: factor 2.459
  A = 0.0002: factor 1.237
  pressure at A = 0.020: 15.68 Torr
holes carrying 0.01 of acceptor charge: 1.0204
enthalpy less negative by 0.05 eV: 1.944
LONG-RANGE COULOMB ENERGY
rough lattice constant = 4.2 angstrom
rough relative permittivity = 40
cube root of volume per acceptor = 15.47 angstrom
unit-charge pair energy at that distance = 0.0233 eV
pair energy / thermal energy = 0.309
checks complete
```
